\section*{Why a Thin Nitride Layer Slows Silicon Oxidation, and When}

\section{Definitions and conventions}

A silicon wafer carries an oxide of thickness $x$, and above it a nitride film of thickness $L$. Oxidant molecules enter from the gas at pressure $p$, cross the nitride, cross the oxide and react at the silicon surface. Everything depends on one coordinate $z$, measured from the gas towards the silicon, and a flux $J$ is positive in that direction.

In layer $i$ ($n$ for nitride, $o$ for oxide) the oxidant has concentration $c$, diffusivity $D_i$ and solubility $S_i$. The solubility is the equilibrium concentration per unit gas pressure, so $C^*=S_o p$ is the concentration in oxide that is in equilibrium with the gas. The permeability and the permeability ratio are
\begin{equation}
P_i=D_iS_i,\qquad m=\frac{P_o}{P_n}.
\end{equation}
The reaction at the silicon is first order, with velocity $k$: $J=k\,c_{\mathrm{Si}}$, where $c_{\mathrm{Si}}$ is the concentration in the oxide next to the silicon. Growing a unit volume of oxide uses $N$ oxidant molecules. Two combinations recur:
\begin{equation}
A=\frac{2D_o}{k},\qquad B=\frac{2D_oC^*}{N}.
\end{equation}

The basic model assumes that the same molecule dissolves in both layers, that the gas supplies it without appreciable resistance, and that the nitride is intact and inert. The layers are taken to fill quickly compared with the growth, so that at each moment the flux is steady. The inertness, the filling time and the lateral uniformity are examined below. The formulas hold in any consistent units; the example uses nm, hours and kelvin.

The claim to be established has two parts. The nitride acts as a series resistance equal to that of an oxide of thickness $mL$, which for $m\gg1$ is much larger than that of an equal oxide thickness. This slows oxidation strongly if $mL$ is also large compared with the resistance already present, $x+A/2$. The first part does not imply the second.

\section{Each resistance in turn}

\subsection{The nitride}

At the boundary between nitride and oxide the oxidant is in local equilibrium. Both sides are then in equilibrium with the same gas pressure $a$, so $c=S_na$ on one side and $c=S_oa$ on the other. The concentration jumps if the solubilities differ, whereas
\begin{equation}
a=\frac{c}{S_i}
\end{equation}
is continuous. It is therefore the useful potential for transport across several layers.

Within the nitride, Fick's law gives
\begin{equation}
J=-D_n\frac{dc}{dz}=-D_nS_n\frac{da}{dz}=-P_n\frac{da}{dz}.
\end{equation}
In the steady state, without loss of oxidant, $J$ does not depend on $z$, so $a$ falls linearly. With $a=p$ at the gas side and $a=a_1$ at the oxide side,
\begin{equation}
p-a_1=J\,\frac{L}{P_n}.
\label{nit}
\end{equation}
The resistance is $L/P_n$. It contains the product $D_nS_n$: a film may be a barrier because molecules move slowly in it, because few dissolve in it, or both.

\subsection{The oxide}

The same argument between $a_1$ and the value $a_{\mathrm{Si}}$ at the silicon gives
\begin{equation}
a_1-a_{\mathrm{Si}}=J\,\frac{x}{P_o}.
\label{ox}
\end{equation}

\subsection{The reaction}

Since $c_{\mathrm{Si}}=S_oa_{\mathrm{Si}}$, the rate law $J=kS_oa_{\mathrm{Si}}$ gives
\begin{equation}
a_{\mathrm{Si}}=J\,\frac{1}{kS_o}.
\label{rea}
\end{equation}
The reaction also behaves as a resistance: a finite oxidant concentration is needed at the silicon to drive it.

\subsection{The sum, measured as oxide}

Adding (\ref{nit}), (\ref{ox}) and (\ref{rea}) cancels $a_1$ and $a_{\mathrm{Si}}$ on the left:
\begin{equation}
p=J\left(\frac{L}{P_n}+\frac{x}{P_o}+\frac{1}{kS_o}\right).
\end{equation}
Multiplying by $P_o=D_oS_o$ turns each resistance into an oxide length. The terms become $P_oL/P_n=mL$, then $x$, then $D_o/k=A/2$. On the left stands $P_op=D_oC^*$. Hence
\begin{equation}
J=\frac{D_oC^*}{mL+x+A/2}.
\label{flux}
\end{equation}
Without nitride the first term in the denominator is absent. At equal $x$ and equal gas conditions, the ratio of the bare flux to the masked flux is therefore
\begin{equation}
R=\frac{mL+x+A/2}{x+A/2}=1+\frac{mL}{x+A/2}.
\label{R}
\end{equation}

The nitride leaves the reaction law unchanged. It lowers the concentration on which the reaction acts:
\begin{equation}
\frac{c_{\mathrm{Si}}}{C^*}=\frac{J}{kC^*}=\frac{A/2}{mL+x+A/2}.
\label{csi}
\end{equation}

\section{Weighing the resistances}

The example is steam oxidation at 1273 K and 760 Torr for 1 h, with a 20 nm pad oxide under 50 nm of nitride. Rough values are $A=200$ nm and $B=3\times10^5\ \mathrm{nm^2/h}$; $A$ depends on the crystal orientation of the silicon and can be about twice as large; $A=400$ nm would change the slowdown found below from 418 to 228. The ratio $m=1000$ is an assumed model parameter, not a measured property of a particular film.

The three lengths are
\begin{equation}
mL=1000\times50=50\,000\ \mathrm{nm},\qquad x=20\ \mathrm{nm},\qquad \frac A2=100\ \mathrm{nm}.
\end{equation}
Before the nitride is added, the reaction is the larger resistance, 100 nm out of 120 nm. With the nitride, nearly the whole potential drop lies across the film, and
\begin{equation}
R=1+\frac{50\,000}{120}\approx418.
\end{equation}
By (\ref{csi}), the oxidant concentration at the silicon falls from $100/120=0.83$ of $C^*$ to $100/50\,120=0.0020$ of $C^*$.

The control is an added permeable layer of the same thickness as the nitride but with the permeability of oxide, $m=1$. It gives
\begin{equation}
R=1+\frac{50}{120}\approx1.42.
\end{equation}
Thickness alone thus accounts for a modest slowing; the factor $m$ accounts for the rest.

The result depends strongly on the assumed $m$. With all other settings fixed, $m=10$, 100, 1000 and 10\,000 give $R\approx5.2$, 43, 418 and 4170. These values were also obtained by solving the boundary conditions directly for the concentrations, without using (\ref{R}).

A large resistance ratio is not sufficient. Take $m=10$ and $L=2$ nm on the same pad. The film has ten times the resistance of an equal oxide thickness, yet $mL=20$ nm is small beside 120 nm, and
\begin{equation}
R=1+\frac{20}{120}\approx1.17.
\end{equation}
To reach a chosen slowdown $R$, (\ref{R}) requires
\begin{equation}
L=\frac{(R-1)(x+A/2)}{m}.
\end{equation}
For $R=10$ and $m=1000$ this is $9\times120/1000\approx1.1$ nm. At such a thickness a continuous, uniform film with bulk permeability is a doubtful assumption, so the figure shows the scale in the model and is not a design thickness.

\subsection{Diffusivity and solubility separated}

Equation (\ref{flux}) says that $D_n$ and $S_n$ affect the steady flux through their product. A hopping model tests this without assuming the series formula. Molecules hop between sites 0.25 nm apart, and the forward and backward rates at the nitride/oxide boundary are chosen so that equilibrium populations have the ratio $S_n/S_o$. The stack is that of the example.

Lowering $D_n$ by 1000 at $S_n=S_o$ gives $R=418.7$. Lowering $S_n$ by 1000 at $D_n=D_o$ gives the same value. Lowering $D_n$ by 1000 while raising $S_n$ by 1000 gives $R=1.416$, the result for an equal oxide thickness. In the steady state of the model, a slow diffuser is therefore no special barrier if its solubility is high enough to compensate. This last case is formal: with $C^*\approx3\times10^{19}\ \mathrm{cm^{-3}}$ it would put $3\times10^{22}$ molecules per $\mathrm{cm^3}$ in the film, more than its $1.3\times10^{22}$ $\mathrm{Si_3N_4}$ units per $\mathrm{cm^3}$, where a concentration proportional to pressure no longer applies.

The hopping value exceeds the continuum value 417.7 by 0.25\% because of the finite spacing. The hop across the boundary covers half a spacing of each material but is given the resistance of a full spacing of nitride. The excess is about $0.125$ nm of nitride, or 125 nm of equivalent oxide, which adds $125/120\approx1.04$ to $R$.

\section{From flux to grown thickness}

Growth of oxide at rate $dx/dt$ uses $N\,dx/dt$ molecules per unit area and time. Equating this with (\ref{flux}), and using $D_oC^*/N=B/2$,
\begin{equation}
\frac{dx}{dt}=\frac{B/2}{mL+x+A/2}=\frac{B}{A+2x+2mL}.
\label{rate}
\end{equation}
For constant $L$, let $s=A/2+mL$. Then
\begin{equation}
2(x+s)\,dx=B\,dt .
\end{equation}
Integrating from $x_0$ at $t=0$ gives
\begin{equation}
(x+s)^2=(x_0+s)^2+Bt.
\label{square}
\end{equation}
Expanding both squares and cancelling $s^2$ recovers the familiar linear-parabolic form,
\begin{equation}
x^2+(A+2mL)x=x_0^2+(A+2mL)x_0+Bt.
\end{equation}
The nitride replaces $A$ by $A+2mL$ and leaves $B$ unchanged. It thus enters the law as a slower reaction would, although its origin is transport.

The positive root of (\ref{square}) gives the new oxide $\Delta x=x-x_0$:
\begin{align}
\Delta x&=\sqrt{(x_0+s)^2+Bt}-(x_0+s)\nonumber\\
&=\frac{Bt}{\sqrt{(x_0+s)^2+Bt}+x_0+s}.
\end{align}
The second line follows on multiplying and dividing by the sum of the two terms. For the bare pad, $x_0+s=120$ nm and
\begin{equation}
\Delta x=\sqrt{120^2+300\,000}-120\approx441\ \mathrm{nm}.
\end{equation}
With an added 50 nm of oxide, $x_0+s=170$ nm and $\Delta x\approx403$ nm. Under the nitride, $x_0+s=50\,120$ nm and
\begin{equation}
\Delta x\approx\frac{300\,000}{2\times50\,120}\approx3.0\ \mathrm{nm}=30\ \text{\AA}.
\end{equation}

After one hour the growth ratio of bare to masked silicon is 147, although the initial rate ratio is 418. The bare oxide thickens and slows itself, while the masked rate hardly changes. Two limits make this explicit. For $Bt\ll(x_0+A/2)^2$, neither thickness has changed much and the growth ratio tends to $R$. Here this means times much shorter than $120^2/(3\times10^5)\approx0.05$ h, or about 170 s. This limit belongs to the steady model: the time must also be long beside the filling delay of the film derived below, and at earlier times the ratio is larger than $R$. For $Bt\gg(x_0+s)^2$, both thicknesses approach $\sqrt{Bt}$ and the ratio tends to one. With an inert nitride that would require times much longer than $50\,120^2/(3\times10^5)\approx8000$ h, so this second limit is a property of the equation and not of a practical mask.

\section{What the inert, steady model leaves out}

\subsection{Filling the film}

An initially empty nitride transmits less than its steady flux. Let its gas side be held at $c_0=S_np$ and its far side near zero, which is appropriate when nitride resistance dominates. Multiply $\partial c/\partial t=D_n\,\partial^2c/\partial z^2$ by $z$ and integrate by parts:
\begin{align}
\frac{d}{dt}\int_0^L zc\,dz
&=D_n\left[z\frac{\partial c}{\partial z}-c\right]_0^L\nonumber\\
&=-LJ_{\mathrm{out}}+D_nc_0
=L(J_\infty-J_{\mathrm{out}}),
\end{align}
where $J_\infty=D_nc_0/L$ is the steady flux. Integrate over time. The final profile is $c_0(1-z/L)$, so
\begin{equation}
\int_0^\infty(J_\infty-J_{\mathrm{out}})\,dt
=\frac{c_0}{L}\int_0^L z\left(1-\frac zL\right)dz=\frac{c_0L}{6}.
\end{equation}
Dividing by $J_\infty$ gives the delay
\begin{equation}
\tau=\frac{L^2}{6D_n}.
\end{equation}

To evaluate it, $D_o$ is needed. The oxide density gives $N=4.41\times10^{22}\ \mathrm{cm^{-3}}$ for two water molecules per $\mathrm{SiO_2}$ unit. With a rough $C^*=3\times10^{19}\ \mathrm{cm^{-3}}$, $D_o=BN/(2C^*)\approx6.1\times10^{-10}\ \mathrm{cm^2/s}$. If $S_n=S_o$, then $D_n=D_o/1000\approx61\ \mathrm{nm^2/s}$ and $\tau\approx2500/(6\times61)\approx7$ s. If instead $S_n=10S_o$ at the same $P_n$, $D_n$ is ten times smaller and the delay is about 68 s. Both are short beside 1 h, where they lower the masked growth by about 0.2\% and 2\%. The longer one is not short beside the 170 s over which the bare rate changes: for that film the growth ratio is about 3000 after 50 s and 570 after 170 s, so it never rests near $R$. The steady flux cannot distinguish these two films, but the delay can.

\subsection{Loss of oxidant inside the nitride}

Suppose that oxidant is also consumed within the film at rate $qc$ per unit volume. The steady equation is $D_nc''=qc$. With $c(0)=c_0$ and $c(L)=0$, its solution is
\begin{equation}
c=c_0\frac{\sinh[\phi(1-z/L)]}{\sinh\phi},\qquad \phi=L\sqrt{\frac q{D_n}}.
\end{equation}
The flux leaving the film is $-D_nc'(L)=(D_nc_0/L)\,\phi/\sinh\phi$. Relative to the inert film it is reduced by $\phi/\sinh\phi\le1$. For $\phi=2$ the factor is about 0.55. If such loss is important, low permeability is only part of the reason for the slow growth, and the inert model overestimates the transmitted flux. The value of $\phi$ for a real film is not known here.

\subsection{Conversion of the nitride surface}

Steam converts the top of the nitride to oxide,
\begin{equation}
\mathrm{Si_3N_4+6H_2O\rightarrow3SiO_2+4NH_3}.
\end{equation}
Take a rough constant rate $r=10$ nm of nitride per hour. Molar masses and rough densities give 1.75 volumes of oxide per volume of nitride. After 1 h, 40 nm of nitride remains under 17.5 nm of new top oxide.

While the nitride resistance dominates, (\ref{rate}) becomes $dx/dt\approx B/[2m(L-rt)]$, where $L$ is the initial thickness. Integration gives
\begin{equation}
\Delta x\approx\frac{B}{2mr}\ln\frac{L}{L-rt}
=15\ln\frac{50}{40}\approx3.3\ \mathrm{nm}.
\end{equation}
Numerical integration with all resistances kept also gives 3.3 nm. The correction to the constant-thickness result is about 11\% in this run. It grows as the film thins, and at this rate the nitride is gone after 5 h. The logarithm fails before that, when $m(L-rt)$ is no longer large beside the other resistances.

Conversion makes $17.5$ nm/h of top oxide, whereas growth beneath starts at 3.0 nm/h. Both use two water molecules per $\mathrm{SiO_2}$ unit, so the surface reaction initially uses about 5.9 times as much oxidant as the film transmits. If the conversion is confined to the top surface, as assumed here, this does not starve the film. The flux $N(17.5\ \mathrm{nm/h})$ through the final top oxide needs a relative concentration drop
\begin{equation}
\frac{N(17.5)(17.5)}{D_oC^*}=\frac{2(17.5)^2}{B}\approx0.002,
\end{equation}
with lengths in nm and time in hours. Of these two transport effects, the loss of nitride thickness therefore matters much more than the resistance of the top oxide.

The place of the reaction matters more than either. Suppose instead that the conversion is carried out by dissolved water inside the film, as the first-order loss of the previous subsection. The flux entering is $-D_nc'(0)=J_\infty\,\phi\coth\phi$ and the flux leaving is $J_\infty\,\phi/\sinh\phi$, so the film consumes $J_\infty\,\phi\tanh(\phi/2)$. Setting this equal to the conversion demand of about $5.9J_\infty$ gives $\phi\approx5.9$, a reaction depth $L/\phi$ of about 8.5 nm. The transmitted flux then falls by $\phi/\sinh\phi\approx0.033$, to about 0.1 nm/h. The same conversion rate can thus raise the growth beneath by 11\% or lower it some thirtyfold, and the model does not decide which picture is right.

\subsection{Edges and openings}

At a mask edge, oxidant can enter the pad sideways and bypass the nitride. Let $y$ be the distance under the mask, and neglect flow through the film. If the pad is thin enough for $c$ to be nearly uniform across it, the balance between sideways supply and reaction is
\begin{equation}
D_ox\frac{d^2c}{dy^2}=kc,\qquad c\propto e^{-y/\lambda},\qquad
\lambda=\sqrt{\frac{D_ox}{k}}=\sqrt{\frac{xA}{2}}.
\end{equation}
Here $\lambda=\sqrt{20\times100}\approx45$ nm. The slowest-decaying solution of Laplace's equation in the pad, sealed above and reacting below, gives 46 nm, so the thin-pad formula is about 3\% low. Both use the initial pad thickness; as the edge oxide grows, the oxidant reaches further. The flux at the edge is of order $R$ times the flux through the film, so the two become equal only about $\ln R\approx6$ decay lengths inside the mask. With the initial pad, the one-dimensional result holds to 10\% beyond about $8\lambda$, or 380 nm.

Openings in the nitride act in parallel. If they are much wider than $\lambda$ and occupy an area fraction $f$, they carry as much oxidant as the remaining film when
\begin{equation}
fR=1-f,\qquad f=\frac1{1+R}\approx0.24\%.
\end{equation}
This uses the initial fluxes. Sideways spreading adds an effective open width of order $\lambda$ at each edge, about 38 nm here. A long opening 450 nm wide therefore passes about 17\% more than its area suggests, and for narrow openings the area weighting fails. The better the intact film, the smaller the open area that matters.

\subsection{Temperature}

With rough activation energies of 0.8 eV for $B$ and 2.0 eV for $B/A$, a furnace 10 K hotter raises the bare growth from 441 to 463 nm. At fixed $m$ and with an inert film, it raises the masked growth from 2.99 to 3.17 nm. These are increases of about 5\% and 6\%. A temperature dependence of $m$ is not included. It would increase the second change if $m$ falls on heating and reduce or even reverse it if $m$ rises.

\section{The model beside a real mask}

The example has the structure of a local-oxidation mask: nitride over a thin pad oxide, exposed to steam. That oxidant crosses a real film as dissolved molecules is an assumption of the model, not a result. A major uncertainty is $m$, because the masked growth is nearly proportional to $1/m$ when the nitride resistance dominates. The initial bare rate is $B/(A+2x)=300\,000/240=1250$ nm/h, so at $m=100$ the initial masked rate would be $1250/42.7\approx29$ nm/h instead of 3 nm/h. Real nitride is also not inert. With the assumed $m$ and a constant conversion rate confined to the surface, this moves the one-hour growth from 3.0 to 3.3 nm and sets a lifetime of 5 h; if the same conversion occurs inside the film, the growth beneath is far smaller. These figures follow from the assumptions and are not predictions for a real mask. Near edges the growth can be far larger than either value. Stress and nitridation of silicon by released ammonia are omitted and have not been sized. For the nitride still to slow the growth strongly at the end of the run, compared with an unmasked area, the film left then must have $mL\gg x+A/2$ with $x$ the thickness the unmasked oxide has reached, about 461 nm for this run, so that $x+A/2\approx561$ nm. With $m=40$ and an inert film, $mL$ is ten times $x+A/2$ under the mask after 1 h, yet the rate is only about four times below the unmasked rate. The values used are collected in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
temperature 1273 K, steam 760 Torr
run time 1.0 h
A (rough) 200 nm, B (rough) 3.00e+05 nm^2/h
pad oxide 20 nm, nitride 50 nm
assumed permeability ratio m 1000
oxidant solubility in oxide (rough) 3.0e+19 cm^-3
densities (rough) oxide 2.2, nitride 3.0 g/cm^3
oxidant used per oxide volume N 4.410e+22 cm^-3
oxide diffusivity D_o 6.125e-10 cm^2/s
reaction velocity k 6.125e-05 cm/s
reaction resistance as oxide 100.0 nm
pad plus reaction resistance 120.0 nm
nitride resistance as oxide 50000 nm
oxidant at silicon / C*, bare 0.8333
oxidant at silicon / C*, nitride 0.00200
initial rate, bare pad 1250.0 nm/h
initial rate, under nitride 2.993 nm/h
initial slowdown R, m=1: 1.417
initial slowdown R, m=10: 5.167
initial slowdown R, m=100: 42.667
initial slowdown R, m=1000: 417.667
initial slowdown R, m=10000: 4167.667
growth, bare pad 440.7 nm
growth, added equal oxide 403.5 nm
growth, under nitride 2.993 nm
growth, under nitride 29.93 angstrom
growth ratio bare/nitride 147.3
growth ratio bare/added oxide 1.092
hopping R, D_n low by m 418.71
hopping R, S_n low by m 418.71
hopping R, D_n low and S_n high by m 1.4156
weak case m=10, L=2 nm: R 1.1667
filling delay, equal solubility 6.90 s
filling delay, S_n ten times S_o, same P_n 68.7 s
internal loss phi=2: flux factor 0.5486
nitride conversion rate (rough) 10 nm/h
oxide volume per nitride volume 1.752
after run: nitride 40.0 nm, top oxide 17.5 nm
growth under converting nitride 3.337 nm
logarithmic estimate of that growth 3.347 nm
nitride lifetime at that rate 5.0 h
oxidant used by conversion / transmitted 5.85
fractional supply drop in top oxide 0.00205
edge decay length, thin-pad formula 44.7 nm
edge decay length, strip mode 46.2 nm
opening fraction matching film flow 0.239 %
activation energies (rough) B 0.8 eV, B/A 2.0 eV
growth at +10 K, bare 462.7 nm
growth at +10 K, nitride, fixed m 3.168 nm
\end{verbatim}
